\section*{Stefan Flow and Precursor Uptake in Thick Porous Slabs, part 1}

(Sections cited here and not found follow in the second part.)

\section{Transport equations and the uptake law}

A porous preform at 1370 K, surrounded by pure methyltrichlorosilane vapour at 20 kPa, initially takes up 334 mg of silicon carbide per square centimetre of face and hour if the vapour is assumed to enter by Fick's law alone. If the outward flow of the released hydrogen chloride is kept in the flux law, the uptake is 224 mg. Both figures come from the model worked out below, with the same diffusivity, rate constant and gas composition at the face. Their ratio, 0.671, contains neither the diffusivity nor the rate constant. It follows from the release of three gas molecules by each precursor molecule, and holds for pure vapour at the face and a slab much thicker than the depth to which the precursor penetrates.

\subsection{Model and conventions}

Let A be the precursor and B the gaseous product. Each molecule of A that reacts on a pore wall leaves solid behind and releases $\nu$ molecules of B. In the example,
\begin{equation}
\mathrm{CH_3SiCl_3 \;\rightarrow\; SiC(s) + 3\,HCl},
\qquad \nu=3 .
\end{equation}
The slab has thickness $2L$ and is fed equally from both faces. The coordinate $z$ runs inward from one face, called the mouth, to the midplane at $z=L$. Molar fluxes $N_A$ and $N_B$ are counted per unit area of the porous body, solid included, and are positive inward.

The gas is ideal and contains A and B alone. Temperature and pressure are uniform, so the total molar concentration $c$ is uniform too. The mole fraction of A is $x$, that of B is $1-x$, and $x=x_0$ at the mouth. Pure precursor means $x_0=1$. The pores are wide compared with the mean free path, so molecules collide mainly with one another. The effective binary diffusivity $D$ includes porosity and tortuosity and does not depend on $x$. Deposition is first order in A, with rate $Kcx$ per unit volume of the porous body.

The calculation gives the initial uptake, before deposited solid has changed the pores. It is steady in the sense that the gas adjusts much faster than the pores narrow. The second half puts numbers on this separation of times and on several of the other assumptions.

\subsection{Species balances and the flux ratio}

In a layer between $z$ and $z+dz$, the net inflow of A supplies the reaction, while B is produced $\nu$ times as fast as A is consumed:
\begin{align}
\frac{dN_A}{dz} &= -Kcx, \label{balA}\\
\frac{dN_B}{dz} &= \nu Kcx . \label{balB}
\end{align}
Multiplying the first equation by $\nu$ and adding the second gives $d(\nu N_A+N_B)/dz=0$. By symmetry nothing crosses the midplane, so both fluxes vanish at $z=L$. The constant is therefore zero, and at every depth
\begin{equation}
N_B=-\nu N_A . \label{ratio}
\end{equation}
The total flux is
\begin{equation}
N_A+N_B=-(\nu-1)N_A=-\delta N_A,
\qquad \delta=\nu-1 . \label{total}
\end{equation}
For $\nu=3$ two more molecules leave than enter for each precursor molecule consumed. This net outward motion is the Stefan flow. The entering precursor has to diffuse against it.

\subsection{The flux law}

Binary diffusion is defined relative to the molar-average motion of the gas. That motion carries a flux $x(N_A+N_B)$ of species A. What remains is the diffusive part:
\begin{equation}
N_A-x(N_A+N_B)=-cD\frac{dx}{dz}. \label{definition}
\end{equation}
With \eqref{total}, the left side becomes $N_A+\delta xN_A$, so
\begin{equation}
N_A=-\frac{cD}{1+\delta x}\frac{dx}{dz}. \label{flux}
\end{equation}
The factor $1+\delta x$ acts as an added resistance. For $\nu=3$ and pure precursor it equals 3 at the mouth, and it approaches 1 deep in a thick slab, where almost all the gas is B and the outflow carries little A with it.

Neglecting Stefan flow means dropping $x(N_A+N_B)$ from \eqref{definition}, which leaves $N_A=-cD\,dx/dz$. The same rule applied to B, whose mole fraction is $1-x$, gives $N_B=+cD\,dx/dz=-N_A$. This contradicts \eqref{ratio} unless $\nu=1$. The simplified law thus provides no transport for $\nu-1$ of the $\nu$ molecules released.

\subsection{Scaling and first integral}

Define the diffusion length, the scaled depth and the scaled flux by
\begin{equation}
\ell=\sqrt{\frac{D}{K}},\qquad
s=\frac{z}{\ell},\qquad
J=\frac{N_A\ell}{cD}. \label{scales}
\end{equation}
Equation \eqref{balA} becomes $(cD/\ell^2)\,dJ/ds=-Kcx$. Since $D/\ell^2=K$, the two equations to be solved are
\begin{equation}
\frac{dJ}{ds}=-x,\qquad
J=-\frac{1}{1+\delta x}\frac{dx}{ds}. \label{scaled}
\end{equation}
The resistance factor is absorbed by a new variable,
\begin{equation}
u=\int_0^x\frac{dx'}{1+\delta x'}
=\frac{\ln(1+\delta x)}{\delta}, \label{udef}
\end{equation}
because $du/ds=(1+\delta x)^{-1}dx/ds=-J$. One more derivative gives
\begin{equation}
\frac{d^2u}{ds^2}=x . \label{usecond}
\end{equation}
Now multiply by $du/ds$. The left side is the derivative of $(du/ds)^2/2=J^2/2$. The right side is
\begin{equation}
x\frac{du}{ds}=\frac{x}{1+\delta x}\frac{dx}{ds}
=\frac{dG}{ds},\qquad
G(x)=\int_0^x\frac{x'\,dx'}{1+\delta x'} .
\end{equation}
To evaluate $G$, write the integrand as
\begin{equation}
\frac{x'}{1+\delta x'}
=\frac{1}{\delta}\left(1-\frac{1}{1+\delta x'}\right),
\end{equation}
which integrates to
\begin{equation}
G(x)=\frac{x}{\delta}-\frac{\ln(1+\delta x)}{\delta^2}. \label{G}
\end{equation}
Hence $J^2/2-G(x)$ is the same at all depths. At the midplane $J=0$ and $x=x_L$, so
\begin{equation}
J^2=2\left[G(x)-G(x_L)\right]. \label{first}
\end{equation}
The positive root applies because $J$ falls from its value at the mouth to zero at the midplane.

\subsection{The thick slab}

The midplane mole fraction vanishes as the slab becomes thick. To see this, integrate $dJ/ds=-x$ from mouth to midplane:
\begin{equation}
J(0)=\int_0^{L/\ell}x\,ds\ \geq\ \frac{L}{\ell}\,x_L .
\end{equation}
The inequality holds because $x$ decreases inward. Equation \eqref{first} also gives $J(0)\leq\sqrt{2G(x_0)}$. Therefore $x_L\leq(\ell/L)\sqrt{2G(x_0)}$, which tends to zero. The scaled uptake of a thick slab is
\begin{equation}
S(x_0)=\sqrt{2G(x_0)}
=\sqrt{\frac{2x_0}{\delta}-\frac{2\ln(1+\delta x_0)}{\delta^2}} ,
\label{S}
\end{equation}
and the molar uptake per face is
\begin{equation}
N_A(0)=\frac{cD}{\ell}S(x_0)=c\sqrt{DK}\,S(x_0). \label{uptake}
\end{equation}

Without Stefan flow $\delta$ is set to zero in \eqref{scaled}. Then $G=x^2/2$ and the thick-slab uptake is $x_0$ in the same units. For $\nu=3$ and $x_0=1$,
\begin{equation}
\frac{S(1)}{1}=\sqrt{1-\frac{\ln3}{2}}
=\sqrt{1-0.5493}=0.6713 . \label{main}
\end{equation}
The uptake is reduced by 32.9 percent relative to the calculation without Stefan flow. Both $D$ and $K$ enter through the common factor $c\sqrt{DK}$ and cancel in the ratio.

\subsection{Size of the reduction and shape of the deposit}

The size can be bracketed without solving anything. Between $0$ and $x_0$ the resistance factor lies between 1 and $1+\delta x_0$, so
\begin{equation}
\frac{x_0^2}{1+\delta x_0}\leq 2G(x_0)\leq x_0^2 . \label{bracket}
\end{equation}
For pure precursor and $\nu=3$, the ratio must lie between $1/\sqrt3=0.577$ and 1. The lower value would apply if the diffusivity were reduced threefold throughout. The true value is higher because the resistance fades with depth.

The mole fraction nevertheless falls faster with depth than it does without Stefan flow. In the thick slab, \eqref{scaled} and \eqref{first} give $-dx/ds=(1+\delta x)\sqrt{2G(x)}$. By the lower bound in \eqref{bracket}, this is at least $x\sqrt{1+\delta x}$, which exceeds the slope $x$ of the simplified model at the same mole fraction. At the mouth the scaled slope is $3\times0.6713=2.014$, against 1. A steeper gradient thus accompanies a smaller flux, and a measured gradient multiplied by $cD$ would overstate the flux at the mouth threefold.

The mean depth of deposition follows by integration by parts. The amount deposited at each depth is proportional to $x=-dJ/ds$, so
\begin{equation}
\frac{\langle z\rangle}{\ell}
=\frac{\int_0^\infty s\,x\,ds}{\int_0^\infty x\,ds}
=\frac{\int_0^\infty J\,ds}{J(0)}
=\frac{u(x_0)}{S(x_0)} . \label{depth}
\end{equation}
The boundary term $sJ$ vanishes at both ends, and the last step uses $J=-du/ds$. For $\nu=3$ and pure precursor the result is $0.5493/0.6713=0.818$. Without Stefan flow it is 1. The deposit is smaller and also lies closer to the surface.

\subsection{Other stoichiometries and diluted feed}

Equation \eqref{S} with $x_0=1$ gives a reduction of 21.7 percent for $\nu=2$ and 40.1 percent for $\nu=4$. For $\nu=1$ there is no net flow and no reduction.

A feed with $x_0<1$ is, in this binary model, precursor diluted with its own product B. Expanding the logarithm for small $\delta x$ gives
\begin{equation}
G(x)=\frac{x^2}{2}-\frac{\delta x^3}{3}
+\frac{\delta^2x^4}{4}-\cdots . \label{series}
\end{equation}
The first two terms give $S^2=x_0^2(1-2\delta x_0/3)$, and the square root is
\begin{equation}
\frac{S(x_0)}{x_0}\simeq1-\frac{\delta x_0}{3}. \label{dilute}
\end{equation}
At $x_0=0.1$ and $\nu=3$ this predicts a reduction of 6.7 percent, while \eqref{S} gives 6.0 percent. In code, \eqref{series} should replace \eqref{G} when $\delta x$ is very small, since the two terms of \eqref{G} then nearly cancel.

\subsection{Finite thickness}

For a finite slab $x_L$ is unknown. It is fixed by the thickness. From \eqref{scaled} and \eqref{first},
\begin{equation}
\frac{L}{\ell}=\int_{x_L}^{x_0}
\frac{dx}{(1+\delta x)\sqrt{2[G(x)-G(x_L)]}} . \label{thickness}
\end{equation}
The integrand diverges at $x_L$ as an inverse square root. The substitution $x=x_L+y^2$ removes the divergence. A larger $x_L$ gives a larger curvature in \eqref{usecond}, so the solution climbs from the midplane to $x_0$ over a shorter distance. The right side therefore falls steadily as $x_L$ rises, and bisection finds the root. The uptake then follows from \eqref{first} at $x=x_0$.

Without Stefan flow the solution of $d^2x/ds^2=x$ with zero slope at the midplane is
\begin{equation}
x=x_0\frac{\cosh(L/\ell-s)}{\cosh(L/\ell)},\qquad
J(0)=x_0\tanh(L/\ell). \label{tanh}
\end{equation}
For a thin slab, $x$ stays near $x_0$, so $J\simeq x_0(L/\ell-s)$. Inserting this in $dx/ds=-(1+\delta x_0)J$ and integrating gives
\begin{equation}
x\simeq x_0-(1+\delta x_0)x_0\left(\frac{L}{\ell}s-\frac{s^2}{2}\right).
\end{equation}
The integral of $x$ over depth is the uptake,
\begin{equation}
J(0)\simeq x_0\frac{L}{\ell}
\left[1-\frac{1+\delta x_0}{3}\left(\frac{L}{\ell}\right)^2\right].
\end{equation}
Dividing by the same expression with $\delta=0$ shows that Stefan flow lowers the uptake by the fraction $\delta x_0(L/\ell)^2/3$ to leading order. A thin slab is limited by reaction, and slower transport hardly matters.

Between these limits the species balances \eqref{balA} and \eqref{balB} and the flux law \eqref{definition} were solved by collocation for $\nu=3$ and $x_0=1$. Relative to \eqref{tanh} at the same thickness, the reduction is 2.5 percent at $L/\ell=0.2$, 11.4 percent at 0.5, 23.8 percent at 1 and 31.6 percent at 2. The thick-slab figure is thus nearly reached when the half-thickness is twice the diffusion length.

\section{Silicon carbide example and limits of the model}

The results needed here are as follows. The mole fraction of precursor A is $x$, with value $x_0$ at the mouth; $c$ is the total gas concentration, $D$ the effective binary diffusivity and $K$ the rate constant per volume of porous body. The inward molar fluxes satisfy $N_B=-3N_A$ for three released molecules. With $\ell=\sqrt{D/K}$, a thick slab takes up $N_A(0)=(cD/\ell)S(x_0)$ per face, where $S(x_0)=\sqrt{x_0-\tfrac12\ln(1+2x_0)}$ and $S(1)=0.6713$. Without Stefan flow $S$ is replaced by $x_0$. The scaled flux is $J=N_A\ell/(cD)$, the scaled depth is $s=z/\ell$, and $L$ is the half-thickness.

\subsection{Parameters and gas properties}

The example is a fibre preform with wide channels between fibre bundles. Its rough parameters are a pore diameter $d=100\ \mu$m, porosity $\varepsilon=0.40$, tortuosity $\tau=3$ and half-thickness 20 mm. The temperature $T$ is 1370 K and the pressure $p_0$ is 20 kPa, or 150 Torr. The wall rate constant is $k_s=0.020$ cm/s, meaning that the deposition rate per wall area is $k_scx$. This is a fast rate, more like surface coating than careful infiltration, chosen so that the slab is thick compared with $\ell$.

The gas concentration is $c=p_0/(RT)=1.756$ mol/m$^3$. The diffusivity of the free gas is estimated by treating the molecules as hard spheres. In the first approximation of kinetic theory,
\begin{equation}
D_0=\frac{3}{8n\sigma_{AB}^2}
\sqrt{\frac{k_BT}{2\pi m_{AB}}},\qquad
\sigma_{AB}=\frac{\sigma_A+\sigma_B}{2}, \label{CE}
\end{equation}
where $n=p_0/(k_BT)$ and $m_{AB}$ is the reduced mass. At this order the result does not depend on composition, as assumed in the first half. The second approximation raises it by about 0.2 percent where the gas is almost all HCl and by about 6 percent in pure precursor; this raises the uptake by about 2 percent and moves the ratio only from 0.6713 to 0.6706. Rough diameters of 0.60 nm for the precursor and 0.33 nm for HCl, with molar masses 149.48 and 36.46 g/mol, give $D_0=4.08$ cm$^2$/s. The diffusivity in the porous body is
\begin{equation}
D=\frac{\varepsilon}{\tau}D_0
=\frac{0.40}{3}\times4.08=0.544\ \mathrm{cm^2/s}.
\end{equation}
Cylindrical pores have a wall area $4/d$ per pore volume, hence $4\varepsilon/d$ per volume of porous body. The fibre bundles are treated as solid; if gas could enter them, their fibres would add wall area and $K$ would be larger. With the channel walls alone,
\begin{align}
K&=\frac{4\varepsilon k_s}{d}
=\frac{4\times0.40\times0.020}{0.010}\ \mathrm{s^{-1}}
=3.20\ \mathrm{s^{-1}},\\
\ell&=\sqrt{\frac{0.544}{3.20}}\ \mathrm{cm}=0.412\ \mathrm{cm}.
\end{align}
The half-thickness is $4.85\,\ell$. Solving the finite slab by collocation changes the uptake by only $-0.006$ percent relative to the thick-slab formula.

For a thick slab fed with pure precursor, Stefan flow lowers the initial uptake to 0.671 of the value given by Fick's law alone, and the silicon carbide example has been shown to be thick enough for this result to apply. It remains to work out the uptake and time scales of the example and to test the model's assumptions, including those about wall collisions, supply to the face, cooling and inhibition by the product.
